# Short-range order and the resistivity of alloys in Born approximation: a numerical check

```python
"""Born resistivity of a binary cubic alloy with short-range order (SRO).

Result under test (atomic units), for a rigidly displaced Fermi sphere;
this is exact for the random alloy, but with SRO it is an upper bound on
the resistivity from the Boltzmann equation:
  rho = 3 pi c(1-c)/(Omega kF^2) * int_0^1 4x^3 |dv(2 kF x)|^2 Sbar(x) dx
  Sbar = 1 + sum_s Z_s alpha_s sin(y_s x)/(y_s x),  y_s = 2 kF R_s
so  delta rho/rho0 = sum_s Z_s alpha_s G(y_s).
c: fraction of B atoms; Omega: volume per atom; kF: Fermi wavevector;
dv: potential of B minus potential of A; Z_s, R_s: number and distance
of neighbours in shell s; alpha_s: Warren-Cowley parameter;
G: average of sin(yx)/(yx) with weight 4x^3 |dv|^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

rng = np.random.default_rng(12)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10       # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
RHO_UNIT = const.hbar * BOHR * 1e-10 / const.e**2 * 1e8        # microohm cm

# Example inputs
conc = 0.30
a_ang = 3.7
strength_ev = 2.0
alpha_example = [-0.10, 0.10]
temperature = 300.0
phonon_coupling = 0.13      # rough size for a copper-like metal

a = a_ang / BOHR
omega = a**3 / 4
strength = strength_ev / HARTREE
electrons = 1 + conc        # one electron from A, two from B

nodes, gl = np.polynomial.legendre.leggauss(400)
x = (nodes + 1) / 2
wx = gl / 2


def fermi_k(count):
    return (3 * np.pi**2 * count / omega) ** (1 / 3)


def contrast(q, kf):
    """Fourier transform of the attractive screened contrast."""
    kappa2 = 4 * kf / np.pi
    return -strength * omega * kappa2 / (q**2 + kappa2)


def average_phase(y, weight):
    """Average of sin(yx)/(yx) with weight 4x^3 times weight(x)."""
    full = wx * 4 * x**3 * weight
    return np.sum(full * np.sinc(y * x / np.pi)) / np.sum(full)


# fcc lattice: primitive vectors and neighbour shells
prim = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
r = np.arange(-3, 4)
triples = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
dist2 = np.rint(2 * np.sum((triples @ prim)**2, axis=1) / a**2).astype(int)
shells = [triples[dist2 == s] for s in (1, 2, 3, 4)]
numbers = [len(s) for s in shells]
assert numbers == [12, 6, 24, 12]
radii = a * np.sqrt(np.array([1, 2, 3, 4]) / 2)


def relative_change(kf, alphas, weight=None):
    if weight is None:
        weight = contrast(2 * kf * x, kf)**2
    return sum(numbers[s] * al * average_phase(2 * kf * radii[s], weight)
               for s, al in enumerate(alphas))


# Contact contrast: closed form, derivative and sign pattern
def contact_numerator(y):
    return -y**2*np.cos(y) + 2*y*np.sin(y) + 2*np.cos(y) - 2


for y in (0.7, 3.0, 7.5, 20.0):
    assert abs(average_phase(y, np.ones_like(x))
               - 4 * contact_numerator(y) / y**4) < 1e-10
ys = sp.symbols("y", positive=True)
num_sym = -ys**2*sp.cos(ys) + 2*ys*sp.sin(ys) + 2*sp.cos(ys) - 2
assert sp.simplify(sp.diff(num_sym, ys) - ys**2 * sp.sin(ys)) == 0
scan = np.linspace(0.05, 10 * np.pi, 20000)
signs = np.sign(average_phase(0.05, np.ones_like(x))) * np.ones(1)
signs = np.sign([average_phase(y, np.ones_like(x)) for y in scan[::10]])
assert np.count_nonzero(np.diff(signs)) == 9 and signs[0] > 0
contact_zeros = [brentq(contact_numerator, n*np.pi, (n+1)*np.pi)
                 for n in (1, 2, 3)]

kf = fermi_k(electrons)
weight_ex = contrast(2 * kf * x, kf)**2
screened_zeros = [brentq(lambda y: average_phase(y, weight_ex),
                         n*np.pi, (n+1)*np.pi) for n in (1, 2, 3)]
norm_ex = np.sum(wx * 4 * x**3 * weight_ex)
for y in (80 * np.pi, 81 * np.pi):
    edge = -4 * contrast(2*kf, kf)**2 * np.cos(y) / (y**2 * norm_ex)
    assert abs(average_phase(y, weight_ex) / edge - 1) < 0.02
tiny_kf = 1e-3
assert abs(relative_change(tiny_kf, alpha_example)
           - np.dot(numbers[:2], alpha_example)) < 1e-3

# Explicit alloy configurations with exactly known correlations:
# a site keeps its own random occupation or, with probability p,
# copies (sign +1) or inverts (sign -1) that of a random neighbour.
L = 16
N = L**3
sites = np.array(np.unravel_index(np.arange(N), (L, L, L))).T


def neighbour_table(offsets):
    moved = (sites[:, None, :] + offsets[None, :, :]) % L
    return np.ravel_multi_index(np.moveaxis(moved, -1, 0), (L, L, L))


near = neighbour_table(shells[0])
second = neighbour_table(shells[1])


def simulated_structure(c, p, sign, samples=600):
    total = np.zeros((L, L, L))
    for _ in range(samples):
        dev = (rng.random(N) < c) - c
        source = near[np.arange(N), rng.integers(0, 12, N)]
        field = np.where(rng.random(N) < p, sign * dev[source], dev)
        total += np.abs(np.fft.fftn(field.reshape(L, L, L)))**2
    return total / (samples * N * c * (1 - c))


m = np.arange(-2 * L, 2 * L)
grid = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
recip = 2 * np.pi * np.linalg.inv(prim).T
q_len = np.linalg.norm(grid / L @ recip, axis=1)
folded = grid % L


def simulated_change(structure, k):
    use = q_len < 2 * k
    # Pairs of points on a sphere have density 1/q in q space;
    # momentum loss adds q^2, leaving a factor q.
    wt = q_len[use] * contrast(q_len[use], k)**2
    f = folded[use]
    return np.sum(wt * structure[f[:, 0], f[:, 1], f[:, 2]]) / wt.sum() - 1


p_copy = 0.5
simulation_rows = []
for name, c_sim, sign in (("clustering", conc, 1), ("ordering", 0.5, -1)):
    known = [2*sign*(1-p_copy)*p_copy/12 + 4*(p_copy/12)**2,
             4*(p_copy/12)**2, 2*(p_copy/12)**2, (p_copy/12)**2]
    struct = simulated_structure(c_sim, p_copy, sign)
    for count, tol in ((0.1, 0.02), (electrons, 0.004)):
        k = fermi_k(count)
        sim = simulated_change(struct, k)
        formula = relative_change(k, known)
        # Tolerance: sampling noise and the finite q grid
        assert abs(sim - formula) < tol, (name, count, sim, formula)
        assert sim * formula > 0
        simulation_rows.append((name, count, known[0], sim, formula))

# The two example alphas can occur together: swap atoms to reach them
occ = np.zeros(N)
occ[rng.permutation(N)[:round(conc * N)]] = 1
c_real = occ.mean()


def measured_alphas(o):
    return np.array([(np.mean(o[:, None] * o[t]) - c_real**2)
                     / (c_real * (1 - c_real)) for t in (near, second)])


misfit = np.sum((measured_alphas(occ) - alpha_example)**2)
for _ in range(20000):
    i, j = rng.integers(0, N, 2)
    if occ[i] == occ[j]:
        continue
    occ[i], occ[j] = occ[j], occ[i]
    trial = np.sum((measured_alphas(occ) - alpha_example)**2)
    if trial < misfit:
        misfit = trial
    else:
        occ[i], occ[j] = occ[j], occ[i]
    if misfit < 1e-6:
        break
reached = measured_alphas(occ)
assert np.max(np.abs(reached - alpha_example)) < 0.002

# Boltzmann equation on the Fermi sphere with anisotropic scattering
mu, wmu = np.polynomial.legendre.leggauss(22)
phi = 2 * np.pi * np.arange(44) / 44
MU, PHI = np.meshgrid(mu, phi, indexing="ij")
st = np.sqrt(1 - MU**2)
unit = np.array([st*np.cos(PHI), st*np.sin(PHI), MU]).reshape(3, -1).T
ws = np.repeat(wmu / 2 / len(phi), len(phi))
s_pair = np.ones((len(unit), len(unit)))
for s, al in enumerate(alpha_example):
    phase = np.exp(1j * kf * unit @ (shells[s] @ prim).T)
    s_pair += al * (phase @ phase.conj().T).real
assert s_pair.min() > 0
q_pair = kf * np.sqrt(np.maximum(0, 2 - 2 * unit @ unit.T))
rate = contrast(q_pair, kf)**2 * s_pair
collision = np.diag(rate @ ws) - rate * ws
z = unit[:, 2]
displaced = (ws * z) @ (collision @ z) / (ws @ z**2)
solution = np.linalg.solve(collision + np.outer(np.ones(len(z)), ws), z)
boltzmann = (ws @ z**2) / (ws @ (z * solution))
change = relative_change(kf, alpha_example)
assert abs(displaced / (norm_ex * (1 + change)) - 1) < 1e-6
assert boltzmann <= displaced * (1 + 1e-10)

# Scattering amplitudes from the radial Schroedinger equation
kappa = np.sqrt(4 * kf / np.pi)
yukawa = -strength * omega * kappa**2 / (4 * np.pi)


def amplitude(g):
    """Amplitude for the potential g exp(-kappa r)/r at all nodes x."""
    r0, r1 = 1e-3, 20 / kappa
    f = np.zeros(len(x), complex)
    for l in range(11):
        def radial(r, u):
            pot = 2 * g * np.exp(-kappa * r) / r
            return [u[1], (l*(l+1)/r**2 + pot - kf**2) * u[0]]
        start = [1.0, (l+1)/r0 + g/(l+1)]
        u = solve_ivp(radial, (r0, r1), start, method="DOP853",
                      rtol=1e-9, atol=1e-12).y[:, -1]
        t = kf * r1
        j, n = spherical_jn(l, t), spherical_yn(l, t)
        dj = j + t * spherical_jn(l, t, derivative=True)
        dn = n + t * spherical_yn(l, t, derivative=True)
        slope = u[1] / u[0]
        delta = np.arctan((kf*dj - slope*t*j) / (kf*dn - slope*t*n))
        f += ((2*l+1) * np.exp(1j*delta) * np.sin(delta) / kf
              * eval_legendre(l, 1 - 2*x**2))
    return f


def species_weight(scale):
    """|f_B - f_A|^2, each atom taken relative to the mean potential."""
    return np.abs(amplitude(scale * (1-conc) * yukawa)
                  - amplitude(-scale * conc * yukawa))**2


weak = np.sum(wx * 4*x**3 * species_weight(0.01)) / 0.01**2
assert abs(weak / (norm_ex / (4*np.pi**2)) - 1) < 0.01
strong_weight = species_weight(1.0)
beyond_born = (np.sum(wx * 4*x**3 * strong_weight)
               / (norm_ex / (4*np.pi**2)))
change_beyond = relative_change(kf, alpha_example, strong_weight)

# Example results and sizes of neglected effects
rho0 = 3*np.pi*conc*(1-conc) / (omega*kf**2) * norm_ex
rho = rho0 * (1 + change)
density = kf**3 / (3 * np.pi**2)
path = kf / (rho * density)
ef = kf**2 / 2
kt = const.k * temperature / const.e / HARTREE
rho_phonon = 2*np.pi*phonon_coupling*kt / density
bare = 4*np.pi / (kappa**2 * omega)
g_ex = [average_phase(2*kf*radii[s], weight_ex) for s in range(3)]
assert relative_change(fermi_k(0.1), alpha_example) < 0 < change

print(f"B fraction: {conc:.2f}; electrons per atom: {electrons:.2f}")
print(f"lattice parameter: {a_ang:.2f} angstrom")
print(f"volume per atom: {omega*BOHR**3:.3f} angstrom^3")
print(f"contrast strength (chosen): {strength_ev:.2f} eV")
print(f"screened valence-difference strength: {bare*HARTREE:.2f} eV")
print(f"alpha1, alpha2: {alpha_example[0]:.2f}, {alpha_example[1]:.2f}")
print(f"alphas reached by swaps: {reached[0]:.4f}, {reached[1]:.4f}")
print(f"kF: {kf/BOHR:.4f} 1/angstrom; EF: {ef*HARTREE:.3f} eV")
print(f"screening length: {BOHR/kappa:.4f} angstrom")
for s in range(2):
    print(f"shell {s+1}: Z={numbers[s]}, R={radii[s]*BOHR:.4f} angstrom,"
          f" y={2*kf*radii[s]:.4f}")
    print(f"  G={g_ex[s]:.5f}, change="
          f"{100*numbers[s]*alpha_example[s]*g_ex[s]:.3f} %")
print(f"total SRO change: {100*change:.3f} %")
print(f"rho random: {rho0*RHO_UNIT:.3f} microohm cm")
print(f"rho with SRO: {rho*RHO_UNIT:.3f} microohm cm")
print(f"difference: {(rho-rho0)*RHO_UNIT:.4f} microohm cm")
print("contact zeros y:", *[f"{v:.4f}" for v in contact_zeros])
print("screened zeros y:", *[f"{v:.4f}" for v in screened_zeros])
print("same alphas, other electron counts (y1, G1, G2, change):")
for count in (0.1, 0.5, 1.0, 1.3, 2.0, 3.0):
    k = fermi_k(count)
    wt = contrast(2*k*x, k)**2
    g1, g2 = [average_phase(2*k*radii[s], wt) for s in (0, 1)]
    print(f"  {count:.1f}: {2*k*radii[0]:.3f}, {g1:.4f}, {g2:.4f},"
          f" {100*relative_change(k, alpha_example):.2f} %")
print("explicit alloys (electrons, alpha1, simulated, formula):")
for name, count, al, sim, formula in simulation_rows:
    print(f"  {name}: {count:.1f}, {al:.4f}, {100*sim:.2f} %,"
          f" {100*formula:.2f} %")
print("neglected effects:")
print(f"  single-site rho0 / Born rho0: {beyond_born:.3f}")
print(f"  SRO change, single-site amplitudes: {100*change_beyond:.3f} %")
print(f"  Boltzmann below displaced sphere: "
      f"{100*(1-boltzmann/displaced):.4f} %")
for factor in (0.95, 1.05):
    print(f"  SRO change at {factor:.2f} kF: "
          f"{100*relative_change(factor*kf, alpha_example):.3f} %")
print(f"  alpha3=0.01 would add: {100*numbers[2]*0.01*g_ex[2]:.3f} %")
print(f"  transport mean free path: {path*BOHR:.1f} angstrom")
print(f"  R1 / transport mean free path: {radii[0]/path:.4f}")
print(f"  temperature: {temperature:.0f} K; kT/EF: {kt/ef:.5f}")
print(f"  phonon coupling (rough): {phonon_coupling:.2f}")
print(f"  phonon resistivity: {rho_phonon*RHO_UNIT:.2f} microohm cm")
print("tests ok")
```

Output:

```
B fraction: 0.30; electrons per atom: 1.30
lattice parameter: 3.70 angstrom
volume per atom: 12.663 angstrom^3
contrast strength (chosen): 2.00 eV
screened valence-difference strength: 4.10 eV
alpha1, alpha2: -0.10, 0.10
alphas reached by swaps: -0.0993, 0.1006
kF: 1.4486 1/angstrom; EF: 7.995 eV
screening length: 0.5356 angstrom
shell 1: Z=12, R=2.6163 angstrom, y=7.5798
  G=-0.02482, change=2.978 %
shell 2: Z=6, R=3.7000 angstrom, y=10.7194
  G=0.00086, change=0.052 %
total SRO change: 3.030 %
rho random: 6.057 microohm cm
rho with SRO: 6.241 microohm cm
difference: 0.1835 microohm cm
contact zeros y: 4.0856 7.6231 10.7920
screened zeros y: 4.9868 8.3400 10.7760
same alphas, other electron counts (y1, G1, G2, change):
  0.1: 3.224, 0.2894, -0.0054, -35.05 %
  0.5: 5.512, -0.0620, -0.0164, 6.46 %
  1.0: 6.945, -0.0491, 0.0133, 6.69 %
  1.3: 7.580, -0.0248, 0.0009, 3.03 %
  2.0: 8.750, 0.0073, -0.0148, -1.77 %
  3.0: 10.016, 0.0080, -0.0027, -1.12 %
explicit alloys (electrons, alpha1, simulated, formula):
  clustering: 0.1, 0.0486, 15.87 %, 15.94 %
  clustering: 1.3, 0.0486, -1.59 %, -1.53 %
  ordering: 0.1, -0.0347, -13.07 %, -12.99 %
  ordering: 1.3, -0.0347, 0.97 %, 0.95 %
neglected effects:
  single-site rho0 / Born rho0: 1.181
  SRO change, single-site amplitudes: 2.977 %
  Boltzmann below displaced sphere: 0.4051 %
  SRO change at 0.95 kF: 5.273 %
  SRO change at 1.05 kF: 0.952 %
  alpha3=0.01 would add: -0.290 %
  transport mean free path: 92.9 angstrom
  R1 / transport mean free path: 0.0282
  temperature: 300 K; kT/EF: 0.00323
  phonon coupling (rough): 0.13
  phonon resistivity: 1.11 microohm cm
tests ok
```
